# How Far Adatom Density Follows Dose in Irreversible Two-Dimensional Nucleation: a program that tests the result

```python
"""Irreversible two-dimensional nucleation: where does the adatom density stop
following the deposited dose?

Result under test: for R = D/F the adatom density bends away from the dose and
reaches its maximum at a dose of order R**(-1/2), i.e. 1e-4 for R = 1e8.

Symbols (site spacing = 1, densities per site, dose in monolayers):
  R      tracer diffusivity over flux; the total hop rate over flux is 4 R
  x      dose * sqrt(R)
  u, v   adatom density and island density, each times sqrt(R)
  sigma  capture number, common to adatoms and small islands
Independent road: a lattice simulation of landing, hopping and sticking,
which contains neither rate equations nor capture numbers.
"""
import math
import random
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.special import k0, k1


def disc_capture(inverse_length, radius=1.0):
    """Capture number of an absorbing disc in a screened adatom gas."""
    z = inverse_length * radius
    return 2 * math.pi * z * k1(z) / k0(z)


def capture_number(adatoms, islands, radius=1.0):
    """Capture number consistent with the screening that it causes."""
    sinks = max(2 * adatoms + islands, 1e-14)
    sigma = 1.5
    for _ in range(15):
        sigma = disc_capture(math.sqrt(sigma * sinks), radius)
    return sigma


def growth(ratio, radius=1.0, fixed_sigma=None, terrace=math.inf, end=8.0):
    """Integrate the rate equations; events: 10% departure, half capture, peak.

    Steps enter as a uniform loss, which assumes a parabolic density profile
    across the whole terrace. On terraces much wider than the capture length
    they deplete only edge strips, and this form understates the loss.
    """
    root = math.sqrt(ratio)
    step_loss = 12 * root / terrace**2

    def rates(x, y):
        u, v = y
        sigma = fixed_sigma
        if sigma is None:
            sigma = capture_number(u / root, v / root, radius)
        return [1 - sigma * (2 * u * u + u * v) - step_loss * u, sigma * u * u]

    def departure(x, y):
        return y[0] - 0.9 * x

    def half_capture(x, y):
        return rates(x, y)[0] - 0.5

    def peak(x, y):
        return rates(x, y)[0]

    events = [departure, half_capture, peak]
    for event in events:
        event.direction = -1
    run = solve_ivp(rates, (0, end), [0.0, 0.0], method="LSODA", rtol=1e-9,
                    atol=1e-12, events=events, dense_output=True)
    assert run.success
    return run


def lattice_run(ratio, width, end, seed, directions=None):
    """Simulate up to dose end/sqrt(ratio) on a periodic (helical) lattice.

    Atoms land at equal dose intervals; in between, each hop of one of n
    walkers takes its mean waiting time. Returns doses, walker counts, islands.
    """
    draw = random.Random(seed).random
    sites = width * width
    neighbours = (1, -1, width, -width)
    if directions is None:
        directions = neighbours
    choices = len(directions)
    state = bytearray(sites)          # 0 empty, 1 walker, 2 island atom
    walkers, counts, islands = [], [], 0

    def freeze(site):
        near = [(site + step) % sites for step in neighbours]
        new_island = all(state[q] != 2 for q in near)
        for q in near:
            if state[q] == 1:
                walkers.remove(q)
                state[q] = 2
        state[site] = 2
        return int(new_island)

    for _ in range(int(end / math.sqrt(ratio) * sites)):
        site = int(draw() * sites)
        while state[site]:
            site = int(draw() * sites)
        if any(state[(site + step) % sites] for step in neighbours):
            islands += freeze(site)
        else:
            state[site] = 1
            walkers.append(site)
        hops_left = 4 * ratio / sites  # per walker, until the next landing
        while walkers and hops_left > 0:
            n = len(walkers)
            done = 0
            for done in range(1, int(hops_left * n) + 2):
                r = draw() * n
                i = int(r)
                old = walkers[i]
                site = (old + directions[int((r - i) * choices)]) % sites
                state[old] = 0
                # negative indices supply the periodic wrap
                if (state[site - 1] or state[site - width]
                        or state[site + 1 - sites]
                        or state[site + width - sites]):
                    walkers[i] = walkers[-1]
                    walkers.pop()
                    islands += freeze(site)
                    break
                state[site] = 1
                walkers[i] = site
            hops_left -= done / n
        counts.append(len(walkers))
    doses = np.arange(1, len(counts) + 1) / sites
    return doses, np.array(counts), islands


# ---- parameter-free equations: series, bound, late law ----
universal = growth(1.0, fixed_sigma=1.0)
t = 0.1
series = t - 2 * t**3 / 3 + 7 * t**5 / 15
assert abs(universal.sol(t)[0] - series) < 5e-7
assert abs(universal.sol(t)[1] / (t**3 / 3) - 1) < 0.02
grid = np.linspace(0, 8, 400)
bound = np.tanh(math.sqrt(2) * grid) / math.sqrt(2)
assert np.all(universal.sol(grid)[0] <= bound + 1e-7)
tau_peak = universal.t_events[2][0]
u_peak, v_peak = universal.y_events[2][0]
late = growth(1.0, fixed_sigma=1.0, end=1e4).y[:, -1]
assert abs(late[0] * late[1] - 1) < 0.01
assert abs(late[1] / (3e4) ** (1 / 3) - 1) < 0.01
assert abs(late[0] * (3e4) ** (1 / 3) - 1) < 0.01

# ---- capture number against a finite-difference radial profile ----
kappa = 0.0137
log_r = np.linspace(0, math.log(20 / kappa), 900)
h = log_r[1] - log_r[0]
weight = (kappa * np.exp(log_r)) ** 2
matrix = np.diag(-2 / h**2 - weight)
matrix += np.diag(np.full(899, 1 / h**2), 1) + np.diag(np.full(899, 1 / h**2), -1)
source = -weight
for edge, value in ((0, 0.0), (-1, 1.0)):
    matrix[edge] = 0
    matrix[edge, edge] = 1
    source[edge] = value
profile = np.linalg.solve(matrix, source)
sigma_grid = 2 * math.pi * (4 * profile[1] - profile[2] - 3 * profile[0]) / (2 * h)
assert abs(sigma_grid / disc_capture(kappa) - 1) < 2e-3

# ---- mean density between two absorbing steps ----
w = 200
chain = 2 * np.eye(w - 1) - np.eye(w - 1, k=1) - np.eye(w - 1, k=-1)
mean_density = np.linalg.solve(chain, np.ones(w - 1)).sum() / w
assert abs(mean_density / (w**2 / 12) - 1) < 1e-3

# ---- the case R = 1e8 with self-consistent capture ----
R = 1e8
root_R = math.sqrt(R)
main = growth(R)
dose_10, dose_half, dose_peak = [e[0] / root_R for e in main.t_events]
n_peak, islands_peak = main.y_events[2][0] / root_R
sigma_peak = capture_number(n_peak, islands_peak)
pair_share = 2 * sigma_peak * R * n_peak**2
island_share = sigma_peak * R * n_peak * islands_peak
simple_peak = tau_peak / math.sqrt(sigma_peak * R)
assert 0.2e-4 < dose_10 < dose_half < dose_peak < 3e-4
assert abs(simple_peak / dose_peak - 1) < 0.1
wide_peak = growth(R, radius=2.0).t_events[2][0] / root_R
hop_peak = growth(R / 4).t_events[2][0] / math.sqrt(R / 4)
low, high = [growth(q).t_events[2][0] / math.sqrt(q) for q in (1e6, 1e10)]
exponent = math.log(high / low) / math.log(1e4)
assert -0.5 < exponent < -0.43

# ---- lattice simulation against the rate equations ----
# About 50 (R = 1e8) and 200 (R = 1e6) walkers near the peak: noise of
# several per cent, plus the mean-field error, sets the 30% tolerance.
report = []
for ratio, width, seed in ((1e6, 640, 11), (1e8, 1024, 12)):
    doses, counts, islands = lattice_run(ratio, width, 2.0, seed)
    model = growth(ratio)
    x = doses * math.sqrt(ratio)
    window = x >= 1.0
    scale = math.sqrt(ratio) / width**2
    simulated = counts[window].mean() * scale
    predicted = model.sol(x[window])[0].mean()
    island_sim = islands * scale
    island_model = model.sol(x[-1])[1]
    final_share = counts[-1] / len(counts)
    assert abs(simulated / predicted - 1) < 0.3
    assert abs(island_sim / island_model - 1) < 0.3
    assert final_share < 0.4
    early = int(np.searchsorted(x, 0.3))
    early_share = counts[early] / (early + 1)
    if ratio == 1e6:
        assert early_share > 0.7
        isotropic = simulated
    report.append((ratio, simulated, predicted, island_sim, island_model,
                   early_share, final_share, len(counts)))

fast_x = (1, -1) * 10 + (640, -640)
doses, counts, _ = lattice_run(1e6, 640, 2.0, 13, fast_x)
window = doses * 1e3 >= 1.0
anisotropy_factor = counts[window].mean() * 1e3 / 640**2 / isotropic
assert 0.9 < anisotropy_factor < 2.0

# ---- example in growth units; all energies are chosen round values ----
spacing, flux, barrier, attempt = 4.0, 0.1, 0.75, 1e13
bond, dimer_barrier, desorption = 1.0, 1.0, 2.5
hop_rate = 4 * R * flux
kT = barrier / math.log(attempt / hop_rate)
temperature = kT * constants.e / constants.k
time_peak = dose_peak / flux
density_A2 = n_peak / spacing**2
density_cm2 = density_A2 * (constants.centi / constants.angstrom) ** 2
step_width = math.sqrt(12 * R * n_peak) * spacing
terrace_A = 4000.0
stepped = growth(R, terrace=terrace_A / spacing)
step_dose = stepped.t_events[2][0] / root_R
step_density = stepped.y_events[2][0][0] / root_R
breakup = 1.5 * hop_rate * math.exp(-bond / kT) * time_peak
dimer_motion = math.exp(-(dimer_barrier - barrier) / kT)
desorbed = attempt * math.exp(-desorption / kT) * time_peak
direct = 5 * n_peak + 8 * islands_peak
assert max(breakup, dimer_motion, desorbed, direct) < 0.05

print(f"R = D/F: {R:.1e} (dimensionless)")
print(f"R^(-1/2): {1 / root_R:.2e} ML")
print(f"universal peak: tau {tau_peak:.3f}, u {u_peak:.3f}, v {v_peak:.3f}")
print(f"dose, adatoms 10% below linear: {dose_10:.2e} ML")
print(f"dose, capture = half the flux: {dose_half:.2e} ML")
print(f"dose at adatom maximum: {dose_peak:.2e} ML")
print(f"adatom density at maximum: {n_peak:.2e} per site")
print(f"island density at maximum: {islands_peak:.2e} per site")
print(f"capture number at maximum: {sigma_peak:.2f}")
print(f"flux share lost to pairing at maximum: {pair_share:.3f}")
print(f"flux share lost to islands at maximum: {island_share:.3f}")
print(f"peak dose from constant-sigma formula: {simple_peak:.2e} ML")
print(f"peak dose with capture radius doubled: {wide_peak:.2e} ML")
print(f"peak dose if 1e8 is hop rate/flux: {hop_peak:.2e} ML")
print(f"exponent of peak dose, R 1e6 to 1e10: {exponent:.3f}")
for q, sim, mod, isl, islm, first, last, landed in report:
    print(f"lattice run R = {q:.0e}, atoms landed: {landed}")
    print(f"  mean u for x in 1..2: lattice {sim:.3f}, rate eq. {mod:.3f}")
    print(f"  v at x = 2: lattice {isl:.3f}, rate eq. {islm:.3f}")
    print(f"  adatoms/landed: {first:.2f} at x = 0.3, {last:.2f} at x = 2")
print(f"site spacing: {spacing:.1f} angstrom; flux: {flux:.1f} ML/s")
print(f"hop barrier: {barrier:.2f} eV; attempt rate: {attempt:.0e} 1/s")
print(f"hop rate: {hop_rate:.2e} 1/s; kT: {kT:.4f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"time to adatom maximum: {time_peak * 1e3:.2f} ms")
print(f"maximum adatom density: {density_A2:.2e} per angstrom^2")
print(f"maximum adatom density: {density_cm2:.2e} cm^-2")
print(f"terrace where steps alone give this density: {step_width:.0f} angstrom")
print(f"terrace width tried: {terrace_A:.0f} angstrom")
print(f"  peak dose with steps: {step_dose:.2e} ML")
print(f"  peak adatom density, steps as uniform sink (too high): {step_density:.2e} per site")
print(f"10:1 anisotropy, adatom density factor (R = 1e6): {anisotropy_factor:.2f}")
print(f"dimer bond: {bond:.1f} eV; expected breakups by peak: {breakup:.1e}")
print(f"dimer barrier: {dimer_barrier:.1f} eV; dimer/adatom hops: {dimer_motion:.1e}")
print(f"desorption barrier: {desorption:.1f} eV; share lost: {desorbed:.1e}")
print(f"flux share landing on or beside atoms: {direct:.1e}")
print("all good")
```

Running it gives:

```
R = D/F: 1.0e+08 (dimensionless)
R^(-1/2): 1.00e-04 ML
universal peak: tau 1.359, u 0.631, v 0.321
dose, adatoms 10% below linear: 3.63e-05 ML
dose, capture = half the flux: 5.13e-05 ML
dose at adatom maximum: 1.10e-04 ML
adatom density at maximum: 5.33e-05 per site
island density at maximum: 2.52e-05 per site
capture number at maximum: 1.43
flux share lost to pairing at maximum: 0.809
flux share lost to islands at maximum: 0.191
peak dose from constant-sigma formula: 1.14e-04 ML
peak dose with capture radius doubled: 9.97e-05 ML
peak dose if 1e8 is hop rate/flux: 2.10e-04 ML
exponent of peak dose, R 1e6 to 1e10: -0.467
lattice run R = 1e+06, atoms landed: 819
  mean u for x in 1..2: lattice 0.395, rate eq. 0.420
  v at x = 2: lattice 0.579, rate eq. 0.596
  adatoms/landed: 0.87 at x = 0.3, 0.17 at x = 2
lattice run R = 1e+08, atoms landed: 209
  mean u for x in 1..2: lattice 0.460, rate eq. 0.512
  v at x = 2: lattice 0.601, rate eq. 0.587
  adatoms/landed: 0.94 at x = 0.3, 0.22 at x = 2
site spacing: 4.0 angstrom; flux: 0.1 ML/s
hop barrier: 0.75 eV; attempt rate: 1e+13 1/s
hop rate: 4.00e+07 1/s; kT: 0.0603 eV
temperature: 700 K
time to adatom maximum: 1.10 ms
maximum adatom density: 3.33e-06 per angstrom^2
maximum adatom density: 3.33e+10 cm^-2
terrace where steps alone give this density: 1011 angstrom
terrace width tried: 4000 angstrom
  peak dose with steps: 1.11e-04 ML
  peak adatom density, steps as uniform sink (too high): 5.18e-05 per site
10:1 anisotropy, adatom density factor (R = 1e6): 1.27
dimer bond: 1.0 eV; expected breakups by peak: 4.2e-03
dimer barrier: 1.0 eV; dimer/adatom hops: 1.6e-02
desorption barrier: 2.5 eV; share lost: 1.1e-08
flux share landing on or beside atoms: 4.7e-04
all good
```
